# Dropping the large-distance assumption in the surface-state interaction of two adatoms

For two identical s-wave adatoms a distance $d$ apart, the surface-state interaction at large $d$ is

$$U_0(d)=-E_F\left(\frac{2\sin\delta_F}{\pi}\right)^2\frac{\sin(2k_Fd+2\delta_F)}{(k_Fd)^2}.$$

Here $E_F$ is the Fermi energy measured from the band bottom, $k_F$ the Fermi wavevector and $\delta_F$ the phase shift at $E_F$. I want to know what "large $d$" buys, and what it costs at a few nanometres. I keep the other premises: a parabolic, spin-degenerate two-dimensional band of mass $m$, zero temperature, and no loss to bulk states. $U$ is the change in grand potential relative to infinite separation.

## Before any distance is called large

The retarded propagator between the adatoms is $G=-(im/2\hbar^2)H_0^{(1)}(kd)$. Without loss, each adatom has the scattering amplitude $t=-(2\hbar^2/m)\,e^{i\delta}\sin\delta$. The two-site determinant splits into two single-adatom factors and a pair factor $1-t^2G^2$. Only the pair factor depends on $d$, so with both spins

$$U=\frac{2}{\pi}\,\mathrm{Im}\int_{-\infty}^{E_F}L\,dE,\qquad L=\ln\!\left[1+A\,H_0^{(1)}(kd)^2\right],\qquad A=\sin^2\!\delta\;e^{2i\delta}=\frac{1}{(\cot\delta-i)^2}.$$

All levels below $E_F$ are filled, including any below the band bottom.

$L$ is analytic in the upper half of the energy plane, because the Hamiltonian is self-adjoint. That half-plane is the first quadrant of $z=kd$, where $L$ decays as $e^{-2\,\mathrm{Im}\,z}$. I can therefore move the path to the vertical line $z=q+iy$ with $q=k_Fd$. Using $dE=2E_F\,z\,dz/q^2$,

$$U=-\frac{4E_F}{\pi q^2}\,\mathrm{Re}\int_0^\infty (q+iy)\,L(q+iy)\,dy. \tag{1}$$

No large-distance step has been made yet.

## Where the assumption enters

The factor $e^{-2y}$ in $L$ confines the integral to $y$ of order one. Taking $q\to\infty$ then does three things at once:

1. It replaces the Hankel function by its leading asymptotic form.
2. It freezes the phase shift at its Fermi-level value.
3. It keeps one round trip between the adatoms, the first term of the logarithm.

With these, $zL\to-(2i/\pi)\sin^2\!\delta_F\,e^{i\varphi}e^{-2y}$, where $\varphi=2q+2\delta_F$. Since $\int_0^\infty e^{-2y}dy=1/2$, equation (1) gives $U_0$.

All three replacements fail at the same relative order, $1/q$. Correcting just one of them would not give the first correction.

## The first correction

**Hankel function.** The next term of the asymptotic series gives

$$H_0^{(1)}(z)^2=-\frac{2i}{\pi z}\,e^{2iz}\left(1-\frac{i}{4z}+\dots\right),$$

which multiplies the leading integral by $1-i/(4q)$.

**Energy dependence of the phase shift.** Let $\beta=d\delta/d\ln k$ at $k_F$, held fixed as $q$ grows. On the vertical line

$$A(q+iy)=A_F\left[1+2\beta(\cot\delta_F+i)\frac{iy}{q}+\dots\right].$$

Because $\int_0^\infty y\,e^{-2y}dy=1/4$ is half of the leading integral, the relative change is $\beta(i\cot\delta_F-1)/q$.

**Second round trip.** The next term of the logarithm is $-A^2H_0^4/2$. To leading order it contributes

$$-\frac{z}{2}A^2H_0^4=\frac{2A_F^2}{\pi^2q}\,e^{4iq}e^{-4y},$$

whose integral over $y$ is $A_F^2e^{4iq}/(2\pi^2q)$. Its phase is $2\varphi$, so it is a second harmonic.

I collect the real parts:

$$U=-E_F\left(\frac{2\sin\delta_F}{\pi}\right)^2\frac{1}{q^2}\left[\sin\varphi+\frac{K}{q}+O(q^{-2})\right],$$

$$K=\left(\beta\cot\delta_F-\tfrac14\right)\cos\varphi-\beta\sin\varphi+\frac{\sin^2\!\delta_F}{2\pi}\cos2\varphi. \tag{2}$$

So $\delta_F$ alone no longer fixes the interaction: its slope $\beta$ enters at the first correction.

## A scatterer that supplies the slope

For a zero-range adatom, $1/t=1/v-G(0)$, with $v$ the bare strength. The real part of $G(0)$ varies as $(m/\pi\hbar^2)\ln k$. Comparing with $1/t=-(m/2\hbar^2)(\cot\delta-i)$ gives

$$\cot\delta(k)=\cot\delta_F+\frac{2}{\pi}\ln\frac{k}{k_F},\qquad \beta=-\frac{2}{\pi}\sin^2\!\delta_F.$$

This closes the model, and (1) can then be integrated numerically as a check on (2).

## Size for a model of Co on Ag(111)

I represent the pair of Co adatoms on Ag(111) by two zero-range scatterers in a model band. I assume $E_F=$ 65 meV, a mass of 0.4 electron masses and $\delta_F=$ 90°. The results below belong to this model and are not measured properties of Co on Ag(111). The assumed band gives $k_F=$ 0.826 nm⁻¹.

At this phase shift $\cot\delta_F=0$ and $\beta=-2/\pi$, so

$$K=-\tfrac14\cos\varphi+\frac{2}{\pi}\sin\varphi+\frac{1}{2\pi}\cos2\varphi.$$

The largest coefficient, $2/\pi$, comes from the energy dependence of the phase shift.

| $d$ (nm) | $k_Fd$ | $U_0$ (meV) | first correction (meV) | correction$/U_0$ (%) | integral (1) (meV) |
|---|---|---|---|---|---|
| 3 | 2.48 | −4.16 | −0.930 | 22.4 | −5.23 |
| 6 | 4.96 | −0.503 | −0.0361 | 7.18 | −0.525 |
| 12 | 9.91 | 0.222 | 0.0121 | 5.44 | 0.234 |

At the shortest of these distances the first correction exceeds a fifth of $U_0$. At all three, adding it brings the result closer to the integral (1).

The percentage is a poor measure near a zero of $U_0$, where the denominator vanishes. There I use the displacement of the zero. Setting the bracket in (2) to zero near $\varphi=n\pi$ gives, to first order,

$$\Delta d=\frac{1}{2k_Fq}\left[\frac14-\beta\cot\delta_F-(-1)^n\frac{\sin^2\!\delta_F}{2\pi}\right].$$

The second harmonic thus moves even and odd zeros by different amounts. For $n=3$ the zero of $U_0$ lies at 3.80 nm in the model, and the first correction moves it outward by 0.0788 nm.

For a fit, this means a phase shift read from the zeros with $U_0$ absorbs a displacement that varies as $1/d$. Equation (2) removes that displacement to first order, at the price of one more parameter, $\beta$.